# Impingement Flux on a Wall from the Maxwell Velocity Distribution: verification in Python

```python
"""Impingement flux of an equilibrium gas on a wall.

Result under test: J = P / sqrt(2 pi m k T)
J: arrivals per unit area and time, P: pressure, m: molecular mass,
k: Boltzmann constant, T: temperature, n = P/(k T): number density.
The normal velocity v_z is positive for molecules approaching the wall.
The flux is checked by a ballistic simulation and by quadrature.
All model parameters are round chosen values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad

k = const.k
mass_u = 72.0
m = mass_u * const.atomic_mass
T = 500.0
P = 1.0
site_density = 4.0e18

n = P / (k * T)
sigma = np.sqrt(k * T / m)          # rms value of one velocity component
root = np.sqrt(2 * np.pi * m * k * T)
J = P / root
mean_speed = np.sqrt(8 * k * T / (np.pi * m))


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# One-component distribution: normalization, normal integral, pressure
def g(u):
    return np.sqrt(m / (2 * np.pi * k * T)) * np.exp(-m * u**2 / (2 * k * T))


top = 12 * sigma                    # the tail beyond this is negligible
norm = quad(g, -top, top)[0]
assert close(norm, 1.0, 1e-7)
normal_integral = quad(
    lambda u: u * np.exp(-m * u**2 / (2 * k * T)), 0, top)[0]
assert close(normal_integral, k * T / m, 1e-7)
half_square = quad(lambda u: u**2 * g(u), 0, top)[0]
pressure_arriving = n * m * half_square
pressure_total = 2 * pressure_arriving
assert close(pressure_total, P, 1e-7)


# Speed-angle averages; the Boltzmann weight is normalized numerically
def speed_angle_averages(temp):
    vmax = 12 * np.sqrt(k * temp / m)

    def weight(theta, v):
        return v**2 * np.sin(theta) * np.exp(-m * v**2 / (2 * k * temp))

    whole = dblquad(weight, 0, vmax, 0, np.pi)[0]
    half = dblquad(weight, 0, vmax, 0, np.pi / 2)[0]
    speed = dblquad(lambda th, v: v * weight(th, v),
                    0, vmax, 0, np.pi)[0] / whole
    cosine = dblquad(lambda th, v: np.cos(th) * weight(th, v),
                     0, vmax, 0, np.pi / 2)[0] / half
    flux_per_n = dblquad(lambda th, v: v * np.cos(th) * weight(th, v),
                         0, vmax, 0, np.pi / 2)[0] / whole
    return half / whole, speed, cosine, flux_per_n


fraction, speed_q, cosine_q, flux_per_n = speed_angle_averages(T)
J_quad = n * flux_per_n
assert close(J_quad, J, 1e-6)
assert close(speed_q, mean_speed, 1e-6)
assert close(fraction, 0.5, 1e-6)
assert close(cosine_q, 0.5, 1e-6)
assert close(n * speed_q / 4, J_quad, 1e-6)

# Temperature trends, from quadrature at doubled temperature
flux_per_n_hot = speed_angle_averages(2 * T)[3]
ratio_fixed_n = flux_per_n_hot / flux_per_n
ratio_fixed_P = (P / (k * 2 * T)) * flux_per_n_hot / J_quad
assert close(ratio_fixed_n, np.sqrt(2), 1e-6)
assert close(ratio_fixed_P, 1 / np.sqrt(2), 1e-6)

# Ballistic simulation: uniform gas above a wall, landings on a square patch
rng = np.random.default_rng(12345)
dt = 1.0e-9
reach = 6 * sigma * dt              # practically no molecule flies farther
patch = 4 * sigma * dt
width = patch + 2 * reach
count = 4_000_000
z = rng.uniform(0, reach, count)    # distance from the wall
vz = rng.normal(0, sigma, count)
arrives = vz * dt > z
flight = z[arrives] / vz[arrives]
lands = np.ones(flight.size, dtype=bool)
for _ in range(2):                  # the two directions along the wall
    start = rng.uniform(-width / 2, width / 2, flight.size)
    end = start + rng.normal(0, sigma, flight.size) * flight
    lands &= np.abs(end) < patch / 2
hits = int(lands.sum())
box_density = count / (width**2 * reach)
J_sim = n * hits / (box_density * patch**2 * dt)
sim_error = 1 / np.sqrt(hits)
assert close(J_sim, J, 4 * sim_error)   # four standard errors of counting

# Random arrivals on equal sites
time_one = site_density / J
exposure = P * time_one
time_99 = time_one * np.log(100)
sites = 200_000


def unhit_fraction(time):
    arrivals = int(round(time / time_one * sites))
    struck = np.bincount(rng.integers(0, sites, arrivals), minlength=sites)
    return np.mean(struck == 0)


unhit_one = unhit_fraction(time_one)
unhit_99 = unhit_fraction(time_99)
assert abs(unhit_one - np.exp(-1)) < 0.004   # over four standard errors
assert abs(unhit_99 - 0.01) < 0.001          # over four standard errors

langmuir = 1e-6 * const.torr
print(f"Molecular mass: {mass_u:.0f} u = {m:.4e} kg")
print(f"Temperature: {T:.0f} K")
print(f"Pressure: {P:.1f} Pa")
print(f"Site density: {site_density:.1e} m^-2")
print(f"Boltzmann constant: {k:.6e} J/K")
print(f"Thermal energy kT: {k * T:.4e} J")
print(f"Number density n: {n:.4e} m^-3")
print(f"Rms velocity component sqrt(kT/m): {sigma:.2f} m/s")
print(f"Mean speed, formula: {mean_speed:.2f} m/s")
print(f"Mean speed, quadrature: {speed_q:.2f} m/s")
print(f"Fraction approaching, quadrature: {fraction:.4f}")
print(f"Mean cosine of approaching, quadrature: {cosine_q:.4f}")
print(f"Normal integral, quadrature: {normal_integral:.4e} m^2/s^2")
print(f"kT/m: {k * T / m:.4e} m^2/s^2")
print(f"Pressure from arrivals alone: {pressure_arriving:.4f} Pa")
print(f"Pressure from arrivals and departures: {pressure_total:.4f} Pa")
print(f"sqrt(2 pi m k T): {root:.4e} kg m/s")
print(f"Flux J, formula: {J:.4e} m^-2 s^-1")
print(f"Flux J, formula: {J * 1e-4:.4e} cm^-2 s^-1")
print(f"Flux J, quadrature: {J_quad:.4e} m^-2 s^-1")
print(f"Simulated molecules: {count}")
print(f"Simulated landings on patch: {hits}")
print(f"Flux J, simulation: {J_sim:.3e} m^-2 s^-1")
print(f"Simulation standard error: {100 * sim_error:.2f} %")
print(f"Simulation deviation from formula: {100 * (J_sim / J - 1):.2f} %")
print(f"Flux ratio, T doubled at fixed P: {ratio_fixed_P:.4f}")
print(f"Flux ratio, T doubled at fixed n: {ratio_fixed_n:.4f}")
print(f"Time for one arrival per site: {time_one * 1e3:.4f} ms")
print(f"Exposure for one arrival per site: {exposure:.4e} Pa s")
print(f"Exposure for one arrival per site: {exposure / langmuir:.3f} langmuir")
print(f"Unhit fraction at that time, exp(-1): {np.exp(-1):.4f}")
print(f"Unhit fraction at that time, simulation: {unhit_one:.4f}")
print(f"Time to hit 99 % of sites: {time_99 * 1e3:.3f} ms")
print(f"Unhit fraction at that later time, simulation: {unhit_99:.4f}")
print("no test failed")
```

It prints:

```
Molecular mass: 72 u = 1.1956e-25 kg
Temperature: 500 K
Pressure: 1.0 Pa
Site density: 4.0e+18 m^-2
Boltzmann constant: 1.380649e-23 J/K
Thermal energy kT: 6.9032e-21 J
Number density n: 1.4486e+20 m^-3
Rms velocity component sqrt(kT/m): 240.29 m/s
Mean speed, formula: 383.45 m/s
Mean speed, quadrature: 383.45 m/s
Fraction approaching, quadrature: 0.5000
Mean cosine of approaching, quadrature: 0.5000
Normal integral, quadrature: 5.7739e+04 m^2/s^2
kT/m: 5.7739e+04 m^2/s^2
Pressure from arrivals alone: 0.5000 Pa
Pressure from arrivals and departures: 1.0000 Pa
sqrt(2 pi m k T): 7.2012e-23 kg m/s
Flux J, formula: 1.3886e+22 m^-2 s^-1
Flux J, formula: 1.3886e+18 cm^-2 s^-1
Flux J, quadrature: 1.3886e+22 m^-2 s^-1
Simulated molecules: 4000000
Simulated landings on patch: 16890
Flux J, simulation: 1.411e+22 m^-2 s^-1
Simulation standard error: 0.77 %
Simulation deviation from formula: 1.61 %
Flux ratio, T doubled at fixed P: 0.7071
Flux ratio, T doubled at fixed n: 1.4142
Time for one arrival per site: 0.2880 ms
Exposure for one arrival per site: 2.8805e-04 Pa s
Exposure for one arrival per site: 2.161 langmuir
Unhit fraction at that time, exp(-1): 0.3679
Unhit fraction at that time, simulation: 0.3685
Time to hit 99 % of sites: 1.327 ms
Unhit fraction at that later time, simulation: 0.0096
no test failed
```
